# Indium segregation and the composition of a growing quantum well

**Problem.** An InGaAs quantum well is grown on GaAs, one monolayer after another. The group-III atoms supplied during the well contain an indium fraction \(x_0\), the nominal composition. Each time a new monolayer is deposited, a fraction \(R=0.8\) of the indium in the layer just being covered moves up into the new layer and changes places with gallium. The well has \(N=10\) monolayers and is followed by a cap of pure GaAs, grown with the same \(R\).

(a) What percentage of the nominal composition does the tenth monolayer have once it has been covered?

(b) For \(x_0=0.15\), how much indium does the tenth monolayer hold while it is still the surface, what is the mean composition of the well, and how much indium ends up in the cap?

Assume that no indium desorbs, that the surface carries no indium before the well begins, and that atoms left behind in a covered layer stay there. Amounts of indium are given in monolayers (ML), where 1 ML fills all group-III sites of one layer. The indium fraction of a layer and its indium content in ML are then the same number.

## A tempting solution

Every well layer receives \(x_0\) from the flux. When it is covered, it loses the fraction \(R\) of this, that is \(Rx_0\), to the layer above. It has also gained \(Rx_0\) from the layer below, which lost the same amount in the same way. The first layer is the exception, because the GaAs beneath it has no indium to give. Hence

\[
x_1=x_0-Rx_0=0.2\,x_0,\qquad
x_n=x_0-Rx_0+Rx_0=x_0\quad(2\le n\le N).
\]

On this account the tenth monolayer has 100 per cent of the nominal composition, and segregation spoils just the first layer.

The indium count seems to confirm it. The well holds \(0.2\,x_0+9\,x_0=9.2\,x_0\), the first cap layer receives \(0.8\,x_0\) from the tenth well layer, and the sum is the \(10\,x_0\) that was supplied.

## Where it fails

The fault is the claim that each layer passes on \(Rx_0\). The problem says that the fraction \(R\) of the indium *in the layer* moves up, and from the second layer on a layer contains more than the flux has brought. It also contains what came from below, and that indium can rise again.

The second layer shows the difference. Before it is covered, it holds

\[
x_0+Rx_0=1.8\,x_0 .
\]

Of this it passes on \(0.8\times1.8\,x_0=1.44\,x_0\), not \(0.8\,x_0\). It keeps \(0.36\,x_0\), which is 36 per cent of nominal and not 100 per cent.

The tempting solution in effect lets every indium atom rise at most once. Its indium count closes because no atom is lost in that process either. Conservation of indium is necessary for a correct answer, but it does not tell where the atoms come to rest.

## The right solution

**Two quantities for each layer.** Let \(s_n\) be the indium content of layer \(n\) while it is the surface, after the exchange with the layer below and before it is covered. Let \(x_n\) be its content after it has been covered. The tempting solution went wrong by using \(x_0\) in the place of \(s_n\).

**Indium balance at the surface.** A new well layer receives \(x_0\) from the flux and the fraction \(R\) of what the previous surface layer held:

\[
s_n=x_0+R\,s_{n-1},\qquad s_0=0 .
\]

The condition \(s_0=0\) expresses that the surface is free of indium at the start. Inserting the relation into itself gives

\[
s_1=x_0,\qquad s_2=x_0(1+R),\qquad s_3=x_0+R\,x_0(1+R)=x_0(1+R+R^2),
\]

and each further layer multiplies the bracket by \(R\) and adds 1, so that

\[
s_n=x_0\left(1+R+R^2+\dots+R^{n-1}\right).
\]

Call the bracket \(S\). Multiplication by \(R\) shifts every term by one place, \(RS=R+R^2+\dots+R^n\). In the difference \(S-RS\) all terms cancel except the first of \(S\) and the last of \(RS\), so \((1-R)S=1-R^n\). For \(R<1\) we may divide by \(1-R\):

\[
s_n=x_0\,\frac{1-R^n}{1-R}.
\]

**What stays behind.** On covering, the fraction \(R\) leaves and the fraction \(1-R\) remains. The factor \(1-R\) cancels the denominator:

\[
x_n=(1-R)\,s_n=x_0\left(1-R^n\right).
\]

**Answer to (a).** With \(R^{10}=0.8^{10}=0.1074\),

\[
\frac{x_{10}}{x_0}=1-0.1074=0.8926 ,
\]

so the tenth monolayer reaches about 89 per cent of the nominal composition. The value of \(x_0\) has dropped out.

**When the tempting cancellation would be correct.** Layer \(n\) gains \(x_0\) from the flux and \(Rs_{n-1}\) from below, and it loses \(Rs_n\) upwards. Therefore

\[
x_n=x_0-R\,(s_n-s_{n-1}).
\]

Gain and loss by segregation cancel if the surface content no longer changes from layer to layer. During the well it is still rising, by \(s_n-s_{n-1}=x_0R^{n-1}\), the last term of the sum for \(s_n\). The shortfall of layer \(n\) is thus \(R\cdot x_0R^{n-1}=x_0R^n\), in agreement with the formula for \(x_n\). Indium is missing from the well because part of the supply goes into building up the surface population.

**The same result from single atoms.** Read \(R\) as the probability that an indium atom rises when its layer is covered. An atom that arrives with layer \(m\) comes to rest in layer \(n\ge m\) if it rises \(n-m\) times and then stays, which has the probability \(R^{n-m}(1-R)\). Summing over the layers \(m=1,\dots,n\) that can contribute gives

\[
\frac{x_n}{x_0}=(1-R)\sum_{m=1}^{n}R^{n-m}=1-R^n .
\]

A simulation that follows individual atoms in this way gives 89.8 per cent for the tenth layer, with a standard error of at most 0.4 per cent of \(x_0\). The difference from 89.26 per cent is between one and two standard errors, which is ordinary scatter.

## The numbers for \(x_0=0.15\)

**Surface content.** The tenth layer, while still uncovered, holds

\[
s_{10}=0.15\times\frac{0.8926}{0.2}=0.15\times4.463=0.669\ \text{ML}.
\]

This is about four and a half times the nominal content. Covering leaves one fifth of it in place, \(x_{10}=0.2\times0.669=0.134\). The 89 per cent therefore describes the buried layer. If growth stopped after ten monolayers without a cap, the top layer would, in this model, remain at 0.67.

**Mean composition of the well.** Adding the ten layers and using the geometric sum once more, now starting with \(R\) instead of 1, we find

\[
\sum_{n=1}^{N}x_n=x_0\left[N-\sum_{n=1}^{N}R^n\right]
=x_0\left[N-\frac{R(1-R^N)}{1-R}\right].
\]

The last fraction is \(0.8\times0.8926/0.2=3.5704\). The well holds \(0.15\times(10-3.5704)=0.964\) ML of indium, and its mean composition is 0.096, or 64 per cent of nominal. The mean lies well below the value of the tenth layer because the first layers are so poor in indium:

| Layer | \(s_n\) (ML) | \(x_n\) | \(x_n/x_0\) (%) |
|---|---|---|---|
| 1 | 0.150 | 0.030 | 20.0 |
| 2 | 0.270 | 0.054 | 36.0 |
| 5 | 0.504 | 0.101 | 67.2 |
| 10 | 0.669 | 0.134 | 89.3 |
| 11 (cap) | 0.536 | 0.107 | 71.4 |
| 15 (cap) | 0.219 | 0.044 | 29.2 |

**Indium in the cap.** After the well the flux brings no indium, and the balance reduces to \(s_{N+k}=R\,s_{N+k-1}\), hence \(s_{N+k}=R^k s_N\). The buried composition of cap layer \(k\) is

\[
x_{N+k}=(1-R)\,R^k s_N=x_0\left(1-R^N\right)R^k .
\]

All the indium in the cap has come up from the tenth well layer, so its amount is \(R\,s_{10}=0.8\times0.6695=0.536\) ML. Together with the 0.964 ML in the well this makes the \(10\times0.15=1.5\) ML supplied. About 36 per cent of the indium lies outside the intended well. The finished profile rises gradually up to the tenth layer and then decays into the cap, instead of having two sharp edges.

## Limits and range of validity

For \(R\to0\) every well layer has the nominal composition and the cap is free of indium. For \(R\) close to 1, write \(R=1-\varepsilon\). As long as \(n\varepsilon\ll1\), \(R^n\approx1-n\varepsilon\) and \(x_n\approx n\varepsilon\,x_0\): the composition rises linearly from a very small value, and most of the indium floats on the surface. The surface content is then \(s_n\approx n\,x_0\), so the gallium condition below also requires \(n\,x_0\le1\); for \(x_0=0.15\) this limit breaks down when the seventh layer is deposited.

For \(0<R<1\) the formula approaches \(x_0\) but does not reach it in a well of finite thickness. It can be followed into a thick well only if \(x_0\le1-R\), the gallium condition derived below, which for \(x_0=0.15\) means \(R\le0.85\). With \(R=0.8\), the eleventh layer of a thicker well would be the first above 90 per cent, at 91.4 per cent.

The result for the tenth layer is sensitive to \(R\). It is 94 per cent for \(R=0.75\) and 80 per cent for \(R=0.85\). The increase in \(R\) costs more than the equal decrease gains, because the slope of \(1-R^n\) has the magnitude \(nR^{n-1}\), which grows with \(R\). An uncertainty of 0.05 in \(R\) thus matters far more than the second decimal of 89.26.

The exchange also needs enough gallium. A new well layer brings \(1-x_0\) of gallium, and \(R\,s_{n-1}\) of it must go down in exchange for indium. The condition \(R\,s_{n-1}\le1-x_0\) is the same as \(s_n\le1\): in this model, where indium sits only on the group-III sites of a layer, the surface layer cannot hold more than one monolayer of indium. Since \(s_n\) grows with \(n\) during the well, the last well layer sets the limit,

\[
x_0\le\frac{1-R}{1-R^N}=\frac{0.2}{0.8926}=0.224 .
\]

For a well of any thickness, \(s_n\) stays below \(x_0/(1-R)\), and \(x_0\le1-R=0.2\) is sufficient. The chosen \(x_0=0.15\) satisfies both conditions. If \(x_0\) exceeds 0.224, a constant \(R=0.8\) cannot be maintained through the whole ten-layer well, and the formula for \(x_n\) no longer applies to all its layers.

A constant \(R\) is itself an assumption, and the single-atom picture shares it, since there each atom rises regardless of what occupies the layer above. The fraction can depend on composition even under fixed growth conditions. Suppose an indium atom tries to rise with probability 0.8 but succeeds only if the site above holds gallium. The fraction is then \(0.8\times0.85=0.68\) during the well and 0.8 under the cap, and the tenth layer keeps \(0.2\,(1-0.68^{10})/0.32\approx61\) per cent of nominal instead of 89. The results above hold where a single \(R\) describes the whole profile. If the growth conditions change so that the fraction is \(R_n\) when layer \(n\) is covered, the balance still holds in the form \(s_n=x_0+R_{n-1}s_{n-1}\) and \(x_n=(1-R_n)s_n\), but the sum is no longer geometric. The composition of the tenth layer then depends on the conditions under which the first cap layer is deposited, since that is the moment when its indium either stays or rises.

The numerical output below lists all layers of the well and the first five of the cap. The formulas for \(s_n\), \(x_n\) and the cap were tested against a layer-by-layer exchange of indium and gallium that does not use them, and the gallium limit was tested by letting that exchange run until it failed.

## Computed results

```
nominal indium fraction x0 = 0.15
segregation fraction R = 0.80
well thickness N = 10 ML
layer | surface In s_n (ML) | buried fraction x_n | x_n/x0 (%)
 1 well | 0.1500 | 0.0300 | 20.00
 2 well | 0.2700 | 0.0540 | 36.00
 3 well | 0.3660 | 0.0732 | 48.80
 4 well | 0.4428 | 0.0886 | 59.04
 5 well | 0.5042 | 0.1008 | 67.23
 6 well | 0.5534 | 0.1107 | 73.79
 7 well | 0.5927 | 0.1185 | 79.03
 8 well | 0.6242 | 0.1248 | 83.22
 9 well | 0.6493 | 0.1299 | 86.58
10 well | 0.6695 | 0.1339 | 89.26
11 cap  | 0.5356 | 0.1071 | 71.41
12 cap  | 0.4285 | 0.0857 | 57.13
13 cap  | 0.3428 | 0.0686 | 45.70
14 cap  | 0.2742 | 0.0548 | 36.56
15 cap  | 0.2194 | 0.0439 | 29.25
R^N = 0.1074
layer 10, buried: x_N/x0 = 89.26 %
layer 10, while surface: s_N/x0 = 4.463
layer 10, random atoms: x_N/x0 = 89.8 %
  standard error at most 0.4 % of x0
mean of well layers / x0 = 64.29 %
mean indium fraction of well = 0.0964
indium supplied = 1.500 ML
indium left in well = 0.9644 ML
indium in cap = 0.5356 ML
share of indium in cap = 35.71 %
first layer above 90 % of x0: n = 11
  x_n/x0 in that layer = 91.41 %
largest x0 for a well of 10 ML = 0.2241
largest x0 for any thickness = 0.20
R = 0.75: x_N/x0 = 94.37 %
R = 0.85: x_N/x0 = 80.31 %
```
